Johnson magnetic noise and the spin-flip rate near a metal

Premises and conventions

A metal film of thickness t is unbounded in x and y and fills the slab −t < u < 0, where u is the coordinate along the z axis. The magnetic field is observed at u = z > 0. Both half-spaces outside the film are insulating, and the permeability is μ₀ everywhere. SI units are used, with three premises.

(i) The metal is in equilibrium at temperature T and obeys the local Ohm's law with a real, frequency-independent conductivity σ.

(ii) The frequencies satisfy ħω ≪ k_BT, and the noise is treated as a classical stationary process.

(iii) The fields are quasi-static: displacement currents are omitted.

Time is written τ, and amplitudes vary as exp(−iωτ). Spectra are two-sided:

S_ij(ω) = ∫ dτ exp(iωτ) ⟨B_i(τ) B_j(0)⟩,

with τ running over the whole real axis. The diagonal elements are even in ω, and formulas are written for ω > 0. The skin depth is δ = √(2/(μ₀σω)). The symbol δ_ij is the Kronecker symbol and δ_D is the Dirac delta function.

Problem 1. The noise current

By Nyquist's theorem, a conductor of resistance R carries a short-circuit noise current of two-sided spectrum 2k_BT/R under premise (ii). Find the spectrum of the noise current density j in the metal.

Solution. A small cell of length ℓ and cross-section a has 1/R = σa/ℓ. Its current density is the current divided by a, so the spectrum of the component of j along the cell is

(2k_BTσa/ℓ)/a² = 2k_BTσ/V, with V = aℓ.

The conductivity is local and isotropic, so different cells and different Cartesian components are uncorrelated. As the cells shrink, 1/V becomes a delta function, and the cross-spectrum of j_i(r) and j_j(r′) is

2k_BTσ δ_ij δ_D(r − r′). (1)

The total current density is σE + j, where E is the electric field that the noise current itself produces.

Problem 2. The normal field as an integral over sources

Express S_zz through the Green function of a one-dimensional equation.

Solution. The laws of Faraday and Ampère read ∇×E = iωB and ∇×B = μ₀(σE + j), with σ and j zero outside the film. Together they give

∇(∇·E) − ∇²E = iωμ₀(σE + j).

Decompose all fields into plane waves in x and y. For a wave of wave number k travelling along the unit vector e_k, define e_s = e_z × e_k. Nothing varies along e_s, so the s component of ∇(∇·E) vanishes, and electric charges drop out of that component of the equation. With A = E_s/(iω) and primes for d/du,

−A″ + q²A = μ₀j_s, q² = k² − 2i/δ², Re q > 0. (2)

Outside the film q is replaced by k. Faraday's law gives

B_z = ikA, B_k = −A′,

and A and A′ are continuous at both surfaces because E_s and B_k are.

Let G(u) be the solution of (2), decaying on both sides, when the right-hand side is δ_D(u − z). The operator in (2) is symmetric, so G(u) is also the response at z to a unit source at u:

B_z(z) = ikμ₀ ∫ G(u) j_s(u) du.

By (1), sources with different depths or different wave vectors are uncorrelated, and each has the weight 2k_BTσ. Their contributions to the spectrum add with the measure d²k/(2π)², which becomes k dk/(2π) after the angular integration. Hence

S_zz = (μ₀²k_BTσ/π) ∫ k³ dk ∫ |G(u)|² du. (3)

Here and below, k runs from 0 to ∞ and u from −t to 0.

Problem 3. Distances below the skin depth

Evaluate (3) for z ≪ δ.

Solution. A wave decays as exp(−kz) on its way to the observer, which sets the scale k ~ 1/z. For z ≪ δ we have kδ ≫ 1 on this scale and put q = k. The Green function is then that of free space,

G(u) = exp[−k(z − u)]/(2k),

and the integral over the film is

∫ |G|² du = exp(−2kz) [1 − exp(−2kt)]/(8k³).

The powers of k cancel in (3):

S_zz = (μ₀²k_BTσ/(8π)) ∫ exp(−2kz) [1 − exp(−2kt)] dk
= (μ₀²k_BTσ/(16π)) [1/z − 1/(z + t)].

Therefore

S_zz = [μ₀²k_BTσ/(16πz)] · t/(z + t). (4)

This spectrum is independent of frequency. It falls as 1/z for a thick film, t ≫ z, and as t/z² for a thin film, t ≪ z. A film with t = z gives half the noise of a half-space.

Problem 4. The other components

Find S_xx, S_yy and the off-diagonal spectra without assuming z ≪ δ.

Solution. Above the film each wave has A ∝ exp(−ku), so B_k = kA = −iB_z. No current flows there, and the z component of ∇×B = 0 gives B_s = 0. If e_k makes the angle φ with the x axis,

B_x = −i cos φ B_z, B_y = −i sin φ B_z.

The weight of a wave in (3) does not depend on φ. The angular averages of cos²φ and sin²φ are 1/2, and those of cos φ, sin φ and cos φ sin φ are zero. Thus

S_xx = S_yy = S_zz/2, S_ij = 0 for i ≠ j. (5)

No property of G inside the film was used, so (5) holds for any z, t and δ within the premises.

Problem 5. Screening by eddy currents

Keep q ≠ k and reduce (3) to a single integral over the reflection coefficient of the film.

Solution. Between the film and the source point, 0 < u < z, write

G(u) = [exp(−kz)/(2k)] [exp(ku) + r exp(−ku)],

which defines the reflection coefficient r. Below the film G ∝ exp(ku), so G′ = kG at u = −t. The solution inside the film that meets this condition is

G ∝ q cosh[q(u + t)] + k sinh[q(u + t)].

At u = 0 its logarithmic derivative is

Y = q (k + q tanh qt)/(q + k tanh qt).

The outer solution has the logarithmic derivative k(1 − r)/(1 + r) there. Equating the two gives r = (k − Y)/(k + Y), and with k² − q² = 2i/δ²,

r = (2i/δ²)/(k² + q² + 2kq coth qt). (6)

To find the integral of |G|², multiply −G″ + q²G = 0 by the complex conjugate G*, integrate by parts across the film and take the imaginary part. The boundary term at u = −t is k|G|², which is real, so

(2/δ²) ∫ |G|² du = −Im(G*G′) at u = 0.

The outer solution gives G*G′ = exp(−2kz)(1 + r*)(1 − r)/(4k) at u = 0, and the imaginary part of (1 + r*)(1 − r) is −2 Im r. Hence

∫ |G|² du = δ² exp(−2kz) Im r/(4k),

and (3) becomes

S_zz = (μ₀²k_BTσδ²/(4π)) ∫ k² exp(−2kz) Im r dk. (7)

Putting q = k in the denominator of (6) gives Im r = [1 − exp(−2kt)]/(2k²δ²), and (7) returns to (4).

Problem 6. Large distances

Find the limit of (7) for large z, and state where it applies for thick and for thin films.

Solution. At large z the exponential confines the integral to small k. There q = q₀ + O(k²), with q₀ = (1 − i)/δ. To first order in k, (6) gives

r = −1 + 2kL, L = coth(q₀t)/q₀.

The expansion requires kδ ≪ 1 and k|L| ≪ 1, that is, z ≫ δ and z ≫ |L|. Using ∫ k³ exp(−2kz) dk = 3/(8z⁴),

S_zz = 3μ₀²k_BTσδ² Im L/(16πz⁴). (8)

For t ≫ δ the hyperbolic cotangent tends to 1 and L = (1 + i)δ/2, so

S_zz = 3μ₀²k_BTσδ³/(32πz⁴) for z ≫ δ.

For t ≪ δ the leading term is L = 1/(q₀²t) = iδ²/(2t), so

S_zz = 3μ₀²k_BTσδ⁴/(32πtz⁴) for z ≫ δ²/t.

The noise falls as z⁻⁴ in both cases. For a thick film this law applies beyond the skin depth; for a thin film it applies beyond the greater length δ²/t.

Problem 7. The spin-flip rate

A point-like system with magnetic moment operator m sits at height z and couples to the noise through H′ = −m·B. Find the rate of transitions from a state |0⟩ to a state |f⟩ lying higher by ħω₀. Assume weak coupling, so that there are times long compared with the correlation time of the field and short compared with the inverse rate.

Solution. Write m_i^f = ⟨f|m_i|0⟩. First-order perturbation theory gives the amplitude

c_f(τ) = (i/ħ) Σ_i m_i^f ∫ exp(iω₀τ₁) B_i(τ₁) dτ₁,

with τ₁ from 0 to τ. In the averaged square, stationarity leaves an integral over the time difference τ′, from −τ to τ:

⟨|c_f|²⟩ = (1/ħ²) Σ_ij m_i^f (m_j^f)* ∫ (τ − |τ′|) exp(iω₀τ′) ⟨B_i(τ′)B_j(0)⟩ dτ′.

For τ long compared with the correlation time, the integral tends to τS_ij(ω₀). The probability then grows linearly in τ. By (5) the terms with i ≠ j vanish, and the rate is

Γ = (1/ħ²) Σ_i |⟨f|m_i|0⟩|² S_ii(ω₀). (9)

Since S_ii is even in ω, the reverse transition has the same rate. By (5), Γ is proportional to S_zz, so it follows (4) at short distances and falls as z⁻⁴ in the range of (8).

Problem 8. Relaxation of a spin 1

A spin 1 has the moment m = −ħγJ, where J is the dimensionless spin operator and γ = gμ_B/ħ. Its axis n makes the angle θ with the film normal. The states |±1⟩ lie ħω₀ above |0⟩. A static field along n splits them by an angular frequency large compared with the flip rates and small compared with ω₀, so the populations obey rate equations and both transitions are taken at ω₀. Find the relaxation time T₁ of the population of |0⟩.

Solution. The component of J along n does not connect |0⟩ with |±1⟩. Each perpendicular component has a matrix element of squared modulus 1/2. For a Cartesian direction i this gives

|⟨±1|J_i|0⟩|² = (1 − n_i²)/2.

Insert this and (5) into (9), with n_x² + n_y² = sin²θ and 1 − n_z² = sin²θ. Each of the two transitions has the rate

Γ = (γ²/2) [(2 − sin²θ)/2 + sin²θ] S_zz
= (γ²/2) (1 + ½ sin²θ) S_zz. (10)

The populations satisfy p₊ + p₋ = 1 − p₀, so

dp₀/dτ = −2Γp₀ + Γ(p₊ + p₋) = −3Γ(p₀ − 1/3).

Thus p₀ relaxes exponentially to 1/3, with 1/T₁ = 3Γ. For z ≪ δ, (4) gives

1/T₁ = [3γ²μ₀²k_BTσ/(32πz)] · [t/(z + t)] · (1 + ½ sin²θ). (11)

Problem 9. An NV centre below a silver film

A nitrogen-vacancy (NV) centre lies in diamond z = 50 nm below a silver film at T = 300 K. Model the centre as the spin of Problem 8, with assumed values g = 2 and ω₀/2π = 3 GHz, and with an assumed axis along [111] below a (001) surface. Model the film as a local conductor with assumed conductivity σ = 5 × 10⁷ S/m and assumed thickness t = 100 nm. The static dielectric constant of diamond is ε = 5.7 (compiled value, Ioffe Institute) and is assumed to hold at ω₀. The results are those of this model.

(a) Check premises (ii) and (iii) and the condition z ≪ δ.
(b) Find the noise spectra, the flip rate and the relaxation time caused by the film.
(c) Compare the limits (4) and (8) with the integral (7).

Solution. The z axis points from the film into the diamond, so that the centre lies at u = z.

(a) The ratio ħω₀/(k_BT) is 4.8 × 10⁻⁴. In the metal the ratio of the vacuum displacement current to the conduction current is ε₀ω₀/σ = 3.3 × 10⁻⁹. In the diamond the displacement current would replace k² by k² − εω₀²/c² in (2); at k = 1/z the relative change is εω₀²z²/c² = 5.6 × 10⁻¹¹. All three numbers are small compared with 1. The skin depth at ω₀ is δ = 1.30 μm, so z/δ = 0.038 and (4) applies.

(b) The thickness factor is t/(z + t) = 0.667. Equations (4) and (5) give the two-sided spectra

S_zz = 8.67 × 10⁻²⁰ T²/Hz,
S_xx = S_yy = 4.34 × 10⁻²⁰ T²/Hz.

The angle between [111] and [001] has cos²θ = 1/3, so 1 + ½ sin²θ = 4/3. With γ = 1.76 × 10¹¹ s⁻¹ T⁻¹, (10) gives for each of the transitions 0 → +1 and 0 → −1

Γ = (2/3) γ² S_zz = 1790 s⁻¹.

The ratio Γ/ω₀ = 9.5 × 10⁻⁸ leaves room for the splitting required in Problem 8. The relaxation rate and time are

1/T₁ = γ²μ₀²k_BTσt/[8πz(z + t)] = 5370 s⁻¹,
T₁ = 0.186 ms.

(c) This film is thinner than the skin depth, t/δ = 0.077, and the length that governs the onset of the z⁻⁴ law is δ²/t = 16.9 μm. Numerical integration of (7) with the coefficient (6) gives the following.

At z = 10δ²/t, the integral is 0.95 times the far-distance limit (8).

At z = δ, it is 0.0035 times the limit (8) and 0.96 times the short-distance result (4). At one skin depth the noise of this film is therefore still closer to (4) than to the z⁻⁴ law.

At the position of the centre, z = 50 nm, it is 0.9996 times (4). With screening included, the model NV centre thus relaxes through the Johnson noise of the film in T₁ = 0.186 ms.